**Chebyshev filtering of a plane-wave Hamiltonian: gain, degree and preconditioning**

With the unwanted interval $[a,b]$ mapped to $[-1,1]$, the filter $T_m$ multiplies a state $\varepsilon<a$ by $(-1)^m\cosh(m\theta)$, where $\theta=2\operatorname{arcsinh}\sqrt\delta$ and $\delta=(a-\varepsilon)/(b-a)$, so a reduction $\eta$ needs $m=\operatorname{arccosh}(1/\eta)/\theta\propto\sqrt{E_{\rm cut}}$ because $b\approx E_{\rm cut}$. The model, in Rydberg units, is two Gaussian wells in a $5\times6\times7$ bohr cell with four wanted states in a block of eight, and dense diagonalization in the same basis serves as reference. The program asserts the cosh form against the recurrence, its optimality against linear programming, the bounds on the top eigenvalue, the gains and degrees from the matrix recurrence, the subspace and Ritz bounds, the block condition number and the growth of the top state when $b$ is too low. It also asserts that $K(H-\sigma)$ with $K=(T+\tau)^{-1}$ has a spectrum in $[1,8]$ yet maps eigenvectors out of the block, and that preconditioned LOBPCG counts change little with the cutoff. The output shows degrees 22, 32, 46 and 65 at 8, 16, 32 and 64 Ry, an exponent of 0.511, against 1.026 for the shifted power method and about 0.5, from integer degrees at gain 1000, for the best polynomial on the discrete spectrum. LOBPCG takes 10 to 13 iterations with $K$ over the four cutoffs, and 18 to 44 without it up to 32 Ry.

## Check in Python

```python
# Chebyshev-filtered subspace iteration in plane waves, Rydberg units (H = -Laplacian + V).
# Result under test: with the unwanted interval [a,b] mapped to [-1,1], x=(2*eps-a-b)/(b-a),
# the filter T_m multiplies a state eps<a by (-1)^m cosh(m*theta), theta=arccosh|x|
# =2*arcsinh(sqrt(delta)), delta=(a-eps)/(b-a), and states in [a,b] by at most 1; this is the
# best polynomial. A reduction eta needs m=arccosh(1/eta)/theta ~ sqrt(Ecut) because b~Ecut.
# K(H-sigma), K=1/(T+tau), is well conditioned but does not keep the wanted block invariant.
# Symbols: T kinetic energies |G|^2, eps/psi eigenpairs, nw wanted states, nb block size.
# Model: two Gaussian wells -V0*exp(-|r -+ pos|^2/s^2) in an orthorhombic cell, Gamma point.
import numpy as np, sympy as sp
from numpy.linalg import norm, qr, eigh
from numpy.polynomial import legendre, chebyshev
from scipy.optimize import linprog
from scipy.constants import physical_constants
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
rng = np.random.default_rng(7)
L = np.array([5.0, 6.0, 7.0]); pos = np.array([1.0, 1.2, 1.5]); V0, s = 6.0, 1.0
vol = L.prod(); nw, nb, eta = 4, 8, 1e-6; cuts = [8, 16, 32, 64]
sigma, tau = -8.0, 1.0

# scalar identities
xs, u = sp.symbols('x u', positive=True)
t0, t1 = sp.Integer(1), xs
for k in range(2, 10):
    t0, t1 = t1, sp.expand(2*xs*t1 - t0)
    for xv in (1.01, 1.3, 2.5):
        assert abs(float(t1.subs(xs, -xv))/((-1)**k*np.cosh(k*np.arccosh(xv))) - 1) < 1e-10
assert sp.series(2*sp.asinh(u), u, 0, 5).removeO().equals(2*u - u**3/3)
for d in (1e-3, 0.05, 0.7):
    assert abs(np.arccosh(1 + 2*d) - 2*np.arcsinh(np.sqrt(d))) < 1e-12

def best_gain(vander, pts, x0, m):
    A = vander(pts, m)
    r = linprog(-vander(np.array([x0]), m)[0], A_ub=np.vstack([A, -A]),
                b_ub=np.ones(2*len(pts)), bounds=(None, None), method='highs')
    assert r.status == 0
    return -r.fun
lp = best_gain(legendre.legvander, np.linspace(-1, 1, 4001), -1.1, 8)
ch = np.cosh(8*np.arccosh(1.1))
assert -1e-6 < lp/ch - 1 < 1e-4      # grid spacing lets the polynomial overshoot by ~1e-5
print(f"interval optimum m=8 x=-1.1: LP {lp:.4f}, cosh {ch:.4f}")

# Fourier coefficients of V against an FFT of the real-space potential
amp0 = -2*V0*np.pi**1.5*s**3/vol
n = (30, 36, 42); V = 0.0
for sg in (1, -1):
    f = [sum(np.exp(-(np.arange(n[c])*L[c]/n[c] - sg*pos[c] - j*L[c])**2/s**2)
             for j in range(-2, 3)) for c in range(3)]
    V = V - V0*np.einsum('i,j,k->ijk', *f)
g = np.meshgrid(*[2*np.pi*np.fft.fftfreq(n[c], L[c]/n[c]) for c in range(3)], indexing='ij')
VG = amp0*np.exp(-sum(q*q for q in g)*s*s/4)*np.cos(sum(g[c]*pos[c] for c in range(3)))
assert np.abs(np.fft.fftn(V)/V.size - VG).max() < 1e-12
assert V.max() <= 0 and V.min() > sigma + tau
print(f"cell {L} bohr, volume {vol:.0f} bohr^3, pos {pos} bohr, V0 {V0} Ry, s {s} bohr")
print(f"nw {nw}, nb {nb}, eta {eta:g}; mean V {V.mean():.4f} Ry, grid min V {V.min():.4f} Ry")

r = np.arange(-10, 11)
G = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T*2*np.pi/L
T = (G*G).sum(1); o = np.argsort(T, kind='stable'); o = o[T[o] <= cuts[-1]]
G, T = G[o], T[o]; ph = G@pos
Hall = amp0*np.exp(-(T[:, None] + T[None, :] - 2*G@G.T)*s*s/4)*(
    np.outer(np.cos(ph), np.cos(ph)) + np.outer(np.sin(ph), np.sin(ph))) + np.diag(T)
start = rng.standard_normal((len(T), nb))/(1 + T)[:, None]

def cheb(H, X, m, a, b, x0=None):
    c, e = (a + b)/2, (b - a)/2
    rho = 1.0 if x0 is None else 1/x0
    Y0, Y = X, rho*(H@X - c*X)/e
    for _ in range(m - 1):
        rn = 1.0 if x0 is None else 1/(2*x0 - rho)
        Y0, Y, rho = Y, 2*rn*(H@Y - c*Y)/e - rho*rn*Y0, rn
    return Y
def theta(ev, a, b): return 2*np.arcsinh(np.sqrt((a - ev)/(b - a)))
def ritz(H, Q):
    HQ = H@Q; mu, C = eigh(Q.T@HQ)
    return mu[:nb], Q@C[:, :nb], HQ@C[:, :nb]
def lobpcg(H, X, K):
    mu, X, HX = ritz(H, qr(X)[0]); P = None
    for it in range(500):
        R = HX - X*mu
        if norm(R[:, :nw], axis=0).max() < 1e-6: return it, mu
        S = np.hstack([X, K[:, None]*R] + ([] if P is None else [P]))
        mu, Xn, HX = ritz(H, qr(S/(norm(S, axis=0) + 1e-300))[0])
        P = Xn - X@(X.T@Xn); X = Xn
    raise AssertionError("LOBPCG did not converge")

data, mm, mlp, kp, itK, it0 = {}, {}, {}, {}, {}, {}
for E in cuts:
    N = int((T <= E).sum()); H = np.ascontiguousarray(Hall[:N, :N]); t = T[:N]
    eps, psi = eigh(H); data[E] = (H, t, eps, psi); B = psi[:, :nb]; w = psi[:, nw-1]
    assert t[-1] + amp0 <= eps[-1] <= t[-1] <= E
    a, b = eps[nb], float(E); c, e = (a+b)/2, (b-a)/2; th = theta(eps[nw-1], a, b)
    unw = lambda y: y - B@(B.T@y)
    z = unw(rng.standard_normal(N)); y0 = w + z/norm(z); y = (H@y0 - c*y0)/e; m = 1
    while True:
        assert abs((w@y)/((-1)**m*np.cosh(m*th)) - 1) < 1e-8 and norm(unw(y)) <= 1 + 1e-8
        if norm(unw(y))/abs(w@y) <= eta: break
        y0, y, m = y, 2*(H@y - c*y)/e - y0, m + 1
    mex = np.arccosh(1/eta)/th; mas = 0.5*np.log(2/eta)*np.sqrt((b-a)/(a-eps[nw-1]))
    assert np.arccosh(0.4/eta)/th <= m <= np.ceil(mex)   # random error: rms of T_m is ~0.7
    mm[E] = m
    print(f"Ecut {E} Ry ({E*RY_EV:.1f} eV): N {N}, Weyl count {vol*E**1.5/(6*np.pi**2):.0f}, "
          f"Tmax {t[-1]:.3f} Ry, eps_max {eps[-1]:.3f} Ry")
    print(f"  eps1 {eps[0]:.5f}, eps4 {eps[nw-1]:.5f}, eps8 {eps[nb-1]:.5f}, a=eps9 {a:.5f} Ry,"
          f" a-eps4 {a-eps[nw-1]:.5f} Ry")
    print(f"  delta {(a-eps[nw-1])/(b-a):.5f}, theta {th:.5f}, degree: formula {mex:.2f}, "
          f"asymptote {mas:.2f}, measured {m}")
    itK[E], mu = lobpcg(H, start[:N], 1/(t + tau))
    assert np.abs(mu[:nw] - eps[:nw]).max() < 1e-8
    line = f"  LOBPCG iterations with K {itK[E]}"
    if E >= 16:    # least degree reaching gain 1000 on the true discrete spectrum
        hi = mc = int(np.ceil(np.arccosh(1e3)/th)); lo = mc//3
        gain = lambda q: best_gain(chebyshev.chebvander, (eps[nb:]-c)/e, (eps[nw-1]-c)/e, q)
        assert gain(hi) >= np.cosh(hi*th)*(1 - 1e-6)
        while hi - lo > 1:
            mid = (hi + lo)//2
            if gain(mid) >= 1e3: hi = mid
            else: lo = mid
        mlp[E] = hi
        line += f"; degree for gain 1000: Chebyshev {mc}, discrete optimum {hi}"
    print(line)
    if E <= 32:
        it0[E], _ = lobpcg(H, start[:N], np.ones(N))
        y = w + psi[:, nb]; k = 0; oth = np.delete(B, nw-1, axis=1)
        while norm(unw(y))/abs(w@y) > eta:
            y = (H@y - c*y)/e; y -= oth@(oth.T@y); y /= norm(y); k += 1
        kf = np.log(1/eta)/np.log(1 + 2*(a-eps[nw-1])/(b-a)); kp[E] = k
        assert abs(k - kf) <= 1
        h = (t + tau)**-0.5
        pe = np.linalg.eigvalsh(h[:, None]*(H - sigma*np.eye(N))*h[None, :])
        assert pe[0] >= 1 - 1e-10 and pe[-1] <= -sigma/tau
        print(f"  LOBPCG without K {it0[E]}; power steps {k} (formula {kf:.1f}); cond K(H-sigma) "
              f"{pe[-1]/pe[0]:.3f}, cond H-sigma {(eps[-1]-sigma)/(eps[0]-sigma):.3f}")
assert abs(N/(vol*E**1.5/(6*np.pi**2)) - 1) < 0.06
sl = np.log(mm[64]/mm[16])/np.log(4); sp_ = np.log(mlp[64]/mlp[16])/np.log(4)
sk = np.log(kp[32]/kp[16])/np.log(2)
assert 0.45 < sl < 0.6 and 0.4 < sp_ < 0.65 and 0.9 < sk < 1.2
assert itK[64] <= itK[16] + 3 and it0[32] > 1.5*it0[8] and it0[32] > itK[32]
print(f"exponents in Ecut: Chebyshev {sl:.3f}, discrete optimum {sp_:.3f}, power {sk:.3f}")

# block tests at Ecut = 32 Ry, degree 10
H, t, eps, psi = data[32]; N = len(t); a, b, m = eps[nb], 32.0, 10
B = psi[:, :nb]; w = B[:, nw-1]; gains = np.cosh(m*theta(eps[:nb], a, b))
Z = rng.standard_normal((N, nb)); X = B + 0.1*Z/norm(Z, axis=0)
taus = norm(X@np.linalg.inv(B.T@X) - B, axis=0)
Y = cheb(H, X, m, a, b); x0 = (2*eps[0] - a - b)/(b - a)
assert np.abs(cheb(H, X, m, a, b, x0)*gains[0]*(-1)**m - Y).max() < 1e-10*gains[0]
cond = np.linalg.cond(Y)
assert 0.7 < cond/(gains[0]/gains[-1]) < 1.4
print(f"Ecut 32 Ry, m {m}: gains state1 {gains[0]:.2f}, state4 {gains[nw-1]:.3f}, "
      f"state8 {gains[-1]:.4f}")
print(f"  block condition {cond:.2f}, gain ratio {gains[0]/gains[-1]:.2f}, tau4 {taus[nw-1]:.4f}")
def tang(Q):
    sn = norm(w - Q@(Q.T@w)); return sn/np.sqrt(1 - sn*sn)
prev = tang(qr(X)[0])
for k in range(1, 5):
    mu, X, _ = ritz(H, qr(cheb(H, X, m, a, b))[0]); tn = tang(X)
    bt = taus[nw-1]/gains[nw-1]**k
    br = (eps[-1] - eps[nw-1])*np.sum(taus[:nw]**2/gains[:nw]**(2*k)); dr = mu[nw-1] - eps[nw-1]
    assert tn <= bt and 0.5 < tn/prev*gains[nw-1] < 1.03 and -1e-11 < dr < br + 1e-11
    print(f"  pass {k}: tan {tn:.3e} (bound {bt:.3e}), Ritz error {dr:.2e} Ry (bound {br:.2e} Ry)")
    prev = tn
blow = 0.9*b; top = psi[:, -1]; y = cheb(H, w + top, m, a, blow)
gt = np.cosh(m*np.arccosh((2*eps[-1] - a - blow)/(blow - a)))
assert abs((top@y)/gt - 1) < 1e-9 and abs(top@y) > abs(w@y)
print(f"  b lowered to {blow:.1f} Ry: top-state gain {top@y:.2f}, state4 gain {abs(w@y):.2f}")
mu, X, HX = ritz(H, qr(rng.standard_normal((N, nb)))[0]); npass = 0
while norm((HX - X*mu)[:, :nw], axis=0).max() > 1e-6:
    mu, X, HX = ritz(H, qr(cheb(H, X, m, mu[-1], b))[0]); npass += 1
    assert npass < 200
assert np.abs(mu[:nw] - eps[:nw]).max() < 1e-8
print(f"  CheFSI, a = top Ritz value, random start: {npass} passes, final a {mu[-1]:.5f} Ry")
K = 1/(t + tau)
AB = K[:, None]*(H@B - sigma*B); leak = norm(AB - B@(B.T@AB), axis=0)/norm(AB, axis=0)
FB = cheb(H, B, m, a, b); keep = norm(FB - B@(B.T@FB), axis=0)/norm(FB, axis=0)
res = norm(K[:, None]*(H@B - B*eps[:nb]), axis=0).max()
assert leak[:nw].max() > 0.02 and keep.max() < 1e-9 and res < 1e-11
print(f"  sigma {sigma} Ry, tau {tau} Ry: out-of-block fraction of K(H-sigma)psi, states 1-4: "
      + " ".join(f"{q:.3f}" for q in leak[:nw]))
print(f"  same for T_m(H): {keep.max():.1e}; per-state preconditioned residual {res:.1e}")
e64 = data[64][2]
print(f"Ecut 64 Ry: a-eps4 {(e64[nb]-e64[nw-1])*RY_EV:.3f} eV, 1 Ry = {RY_EV:.5f} eV")
print("finished without a failed check")
```

Printed output:

```
interval optimum m=8 x=-1.1: LP 17.3958, cosh 17.3958
cell [5. 6. 7.] bohr, volume 210 bohr^3, pos [1.  1.2 1.5] bohr, V0 6.0 Ry, s 1.0 bohr
nw 4, nb 8, eta 1e-06; mean V -0.3182 Ry, grid min V -5.9933 Ry
Ecut 8 Ry (108.8 eV): N 79, Weyl count 80, Tmax 7.609 Ry, eps_max 7.376 Ry
  eps1 -0.79216, eps4 0.73229, eps8 1.27072, a=eps9 1.47430 Ry, a-eps4 0.74201 Ry
  delta 0.11371, theta 0.66224, degree: formula 21.91, asymptote 21.51, measured 22
  LOBPCG iterations with K 10
  LOBPCG without K 18; power steps 68 (formula 67.4); cond K(H-sigma) 4.594, cond H-sigma 2.133
Ecut 16 Ry (217.7 eV): N 225, Weyl count 227, Tmax 15.567 Ry, eps_max 15.404 Ry
  eps1 -0.86361, eps4 0.68581, eps8 1.24910, a=eps9 1.44431 Ry, a-eps4 0.75850 Ry
  delta 0.05211, theta 0.45268, degree: formula 32.05, asymptote 31.78, measured 32
  LOBPCG iterations with K 11; degree for gain 1000: Chebyshev 17, discrete optimum 17
  LOBPCG without K 29; power steps 140 (formula 139.4); cond K(H-sigma) 5.871, cond H-sigma 3.279
Ecut 32 Ry (435.4 eV): N 655, Weyl count 642, Tmax 31.758 Ry, eps_max 31.514 Ry
  eps1 -0.87119, eps4 0.68028, eps8 1.24543, a=eps9 1.43957 Ry, a-eps4 0.75929 Ry
  delta 0.02485, theta 0.31396, degree: formula 46.21, asymptote 46.02, measured 46
  LOBPCG iterations with K 12; degree for gain 1000: Chebyshev 25, discrete optimum 24
  LOBPCG without K 44; power steps 285 (formula 284.9); cond K(H-sigma) 6.809, cond H-sigma 5.543
Ecut 64 Ry (870.8 eV): N 1811, Weyl count 1816, Tmax 63.560 Ry, eps_max 63.342 Ry
  eps1 -0.87129, eps4 0.68019, eps8 1.24538, a=eps9 1.43950 Ry, a-eps4 0.75931 Ry
  delta 0.01214, theta 0.21989, degree: formula 65.98, asymptote 65.85, measured 65
  LOBPCG iterations with K 13; degree for gain 1000: Chebyshev 35, discrete optimum 34
exponents in Ecut: Chebyshev 0.511, discrete optimum 0.500, power 1.026
Ecut 32 Ry, m 10: gains state1 114.36, state4 11.569, state8 2.5594
  block condition 44.73, gain ratio 44.68, tau4 0.0997
  pass 1: tan 5.777e-03 (bound 8.617e-03), Ritz error 6.46e-04 Ry (bound 3.55e-03 Ry)
  pass 2: tan 4.281e-04 (bound 7.449e-04), Ritz error 3.64e-06 Ry (bound 2.18e-05 Ry)
  pass 3: tan 3.387e-05 (bound 6.439e-05), Ritz error 2.31e-08 Ry (bound 1.46e-07 Ry)
  pass 4: tan 2.754e-06 (bound 5.566e-06), Ritz error 1.55e-10 Ry (bound 1.03e-09 Ry)
  b lowered to 28.8 Ry: top-state gain 246.12, state4 gain 13.80
  CheFSI, a = top Ritz value, random start: 8 passes, final a 1.24568 Ry
  sigma -8.0 Ry, tau 1.0 Ry: out-of-block fraction of K(H-sigma)psi, states 1-4: 0.094 0.232 0.087 0.082
  same for T_m(H): 9.7e-15; per-state preconditioned residual 4.0e-15
Ecut 64 Ry: a-eps4 10.331 eV, 1 Ry = 13.60569 eV
finished without a failed check
```
